# Inverse-Cube Potential Tail of a Screened Charge in a Two-Dimensional Layer: a program that tests the result

```python
"""
Result under test: a charge e in a two-dimensional Thomas-Fermi layer inside a
uniform dielectric has the in-plane potential energy (magnitude) U(r) = C*g(r),
    g(r) = integral_0^inf t exp(-qs t)/(r^2+t^2)^(3/2) dt -> 1/(qs^2 r^3).
C  = e^2/(4 pi eps0 kappa) in meV nm;  qs = 2 pi C dn/dmu in 1/nm.
Lengths are in nm, energies in meV, sheet densities in 1/nm^2.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import ellipkm1, expit, j0, k0

# ---------- example: rough values of a GaAs-like channel ----------
mass, kappa, density, temperature = 0.067, 12.9, 0.01, 300.0
well, gate, gap = 10.0, 30.0, 1420.0
meV = 1e-3 * sc.e
C = sc.e**2 / (4 * np.pi * sc.epsilon_0 * kappa) / meV * 1e9
a = sc.hbar**2 / (2 * mass * sc.m_e) / meV * 1e18   # E = a k^2
dos = 1 / (2 * np.pi * a)                           # spin included
kT = sc.k * temperature / meV
EF = density / dos
kF = math.sqrt(2 * np.pi * density)
qTF = 2 * np.pi * C * dos


def chemical_potential(n, thermal):
    return thermal * math.log(math.expm1(n / dos / thermal))


mu = chemical_potential(density, kT)
compress = dos * expit(mu / kT)                     # dn/dmu
qs = 2 * np.pi * C * compress
assert abs(qs / (qTF * (1 - math.exp(-EF / kT))) - 1) < 1e-10
step = 1e-3
dmu = (chemical_potential(density * (1 + step), kT)
       - chemical_potential(density * (1 - step), kT))
assert abs(2 * step * density / dmu / compress - 1) < 1e-4


def g(r, q=qs):
    """Screened potential divided by C, from the positive integral."""
    x = q * r

    def integrand(s):
        return math.exp(-s) * s / (x * x + s * s)**1.5

    edges = [0.0, min(x, 60.0), min(10 * x, 60.0), 60.0]
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        if hi > lo:
            total += quad(integrand, lo, hi, epsabs=0, epsrel=1e-10,
                          limit=200)[0]
    return q * total


# ---------- real-space Coulomb equation with induced sheet charge ----------
def coulomb_residual(r):
    def ring(s):
        complement = ((r - s) / (r + s))**2
        return s * g(s) * ellipkm1(complement) / (r + s)
    total = sum(quad(ring, lo, hi, epsabs=1e-10, epsrel=1e-8, limit=200)[0]
                for lo, hi in ((0, r), (r, 2 * r), (2 * r, np.inf)))
    return 1 / r - 2 * qs / np.pi * total - g(r)


for r in (5.0, 20.0, 50.0):
    assert abs(coulomb_residual(r)) < 1e-4 * g(r)

# ---------- bounds, total charge and outside charge ----------
for r in (30.0, 100.0, 300.0, 1000.0):
    scaled = g(r) * qs**2 * r**3
    assert 1 - 9 / (qs * r)**2 < scaled < 1


def outside(R):
    """Fraction of the screening charge farther away than R."""
    return quad(lambda r: qs * r * g(r), R, np.inf,
                epsabs=1e-10, epsrel=1e-8, limit=200)[0]


inside10 = quad(lambda r: qs * r * g(r), 0, 10, epsrel=1e-8)[0]
total_charge = inside10 + outside(10.0)
assert abs(total_charge - 1) < 1e-6
assert abs(outside(1000.0) * qs * 1000 - 1) < 0.01

# ---------- three-dimensional contrast, k = 1 and r = 5 ----------
wave = quad(lambda q: q / (q * q + 1), 0, np.inf, weight='sin', wvar=5.0,
            epsabs=1e-10)[0]
assert abs(2 * wave / (np.pi * 5) - math.exp(-5) / 5) < 1e-7

# ---------- one gate and two gates at the distance "gate" ----------
nodes, weights = np.polynomial.legendre.leggauss(800)
qg = 10 / gate * (nodes + 1)
wg = 10 / gate * weights
qcoth = qg / np.tanh(qg * gate)


def gated(r, sides):
    if sides == 1:
        kernel = 2 / (qg + qcoth + 2 * qs)
    else:
        kernel = 1 / (qcoth + qs)
    change = kernel - 1 / (qg + qs)
    return g(r) + np.sum(wg * qg * j0(qg * r) * change)


one_gate_tail = 2 / (2 * qs + 1 / gate)**2
assert abs(gated(600.0, 1) * 600**3 / one_gate_tail - 1) < 0.01
decay = brentq(lambda y: y * math.cos(y) + qs * gate * math.sin(y),
               np.pi / 2, np.pi - 1e-9) / gate
ratio_numeric = gated(150.0, 2) / gated(120.0, 2)
ratio_formula = k0(decay * 150) / k0(decay * 120)
assert abs(ratio_numeric / ratio_formula - 1) < 0.01
gate_factor = one_gate_tail * qs**2

# ---------- Lindhard response ----------
tn, tw = np.polynomial.legendre.leggauss(300)


def polarization(q, thermal):
    """Static response divided by the density of states."""
    q = np.maximum(np.atleast_1d(q), 1e-9)
    m = chemical_potential(density, thermal)
    kcut = math.sqrt((m + 40 * thermal) / a)
    top = np.arcsin(np.minimum(1.0, 2 * kcut / q))
    angle = 0.5 * top[:, None] * (tn + 1)
    energy = a * (0.5 * q[:, None] * np.sin(angle))**2
    values = expit((m - energy) / thermal) * np.sin(angle)
    return 0.5 * top * (values @ tw)


# direct sum over occupied states at zero temperature, q = 3 kF
kk = 0.5 * (tn + 1)
phi = (np.arange(400) + 0.5) * 2 * np.pi / 400
ang = np.mean(1 / (9 + 6 * kk[:, None] * np.cos(phi)), axis=1) * 2 * np.pi
direct = 2 / np.pi * np.sum(0.5 * tw * kk * ang)
cold = polarization(3 * kF, sc.k * 4 / meV)[0]
assert abs(direct - (1 - math.sqrt(1 - 4 / 9))) < 1e-8
assert abs(cold - direct) < 2e-3

qgrid = np.linspace(0, 10, 10001)
Q = qTF * polarization(qgrid, kT)


def lindhard_warm(r):
    return 1 / r - simpson(j0(qgrid * r) * Q / (qgrid + Q), x=qgrid)


warm = {r: lindhard_warm(r) / g(r) for r in (50.0, 100.0)}
assert all(abs(v - 1) < 0.02 for v in warm.values())


def lindhard_zero(r):
    low = np.linspace(0, 2 * kF, 8001)
    u = np.linspace(0, 4, 200001)
    high = 2 * kF * np.cosh(u)
    Qh = qTF * (1 - np.tanh(u))
    first = simpson(j0(low * r) * qTF / (low + qTF), x=low)
    second = simpson(j0(high * r) * Qh / (high + Qh)
                     * 2 * kF * np.sinh(u), x=u)
    return 1 / r - first - second


friedel = qTF / (2 * kF + qTF)**2
for turns, sign in ((32, 1), (32.5, -1)):
    r = (2 * np.pi * turns + np.pi / 2) / (2 * kF)
    oscillation = lindhard_zero(r) - g(r, qTF)
    assert abs(-sign * oscillation * r**2 / friedel - 1) < 0.05
friedel_cross = 1 / (qTF**2 * friedel)

# ---------- finite width, donor at the well centre ----------
z = (np.arange(400) + 0.5) * well / 400 - well / 2
p = np.cos(np.pi * z / well)**2
p /= p.sum()
separation = np.abs(z[:, None] - z[None, :])
mean_pair = p @ separation @ p
mean_donor = p @ np.abs(z)
width_factor = 1 + qs * (mean_donor - mean_pair)
dq = 1e-5
form_pair = p @ np.exp(-dq * separation) @ p
form_donor = p @ np.exp(-dq * np.abs(z))
slope = (1 / qs - form_donor / (dq + qs * form_pair)) / dq
assert abs(slope * qs**2 / width_factor - 1) < 1e-3


# ---------- unscreened exchange in the compressibility ----------
def exchange_energy(n, thermal):
    m = chemical_potential(n, thermal)
    kcut = math.sqrt((m + 40 * thermal) / a)
    k = 0.5 * kcut * (tn + 1)
    r = 75 * (tn + 1)
    occ = 0.5 * kcut * tw * k * expit((m - a * k * k) / thermal)
    matrix = j0(r[:, None] * k) @ occ / (2 * np.pi)
    return -2 * np.pi * C * np.sum(75 * tw * matrix**2)


def exchange_slope(thermal):
    d = 0.02 * density
    e = [exchange_energy(density + i * d, thermal) for i in (-1, 0, 1)]
    return (e[0] - 2 * e[1] + e[2]) / d**2


assert abs(exchange_slope(sc.k * 10 / meV) / (-2 * C / kF) - 1) < 0.05
exchange_factor = (1 + compress * exchange_slope(kT))**2


# ---------- nonlinear response, first order in the excess charge ----------
def excess(r):
    U = C * g(r)
    n = dos * kT * np.logaddexp(0, (mu + U) / kT)
    return 2 * np.pi * r * (n - density - compress * U)


extra = sum(quad(excess, lo, hi, epsabs=1e-8, epsrel=1e-6, limit=200)[0]
            for lo, hi in ((0, 5), (5, 30), (30, 200)))
nonlinear_factor = 1 - extra

# ---------- nonparabolic mass and second subband, hard-wall well ----------
E1 = a * (np.pi / well)**2
alpha = (1 - mass)**2 / gap
heavier = 1 + 2 * alpha * (E1 + mu)
qs_heavy = qTF * heavier * (1 - math.exp(-EF / heavier / kT))
mass_factor = (qs / qs_heavy)**2
second = expit((mu - 3 * E1) / kT) / expit(mu / kT)
subband_factor = 1 / (1 + second)**2

# ---------- crossing with the mistaken exponential form ----------
crossing = brentq(lambda r: g(r) - math.exp(-qs * r) / r, 1 / qs, 4 / qs)


def exponent(r):
    return -math.log(g(1.001 * r) / g(r / 1.001)) / (2 * math.log(1.001))


assert abs(exponent(1000.0) - 3) < 0.01

print(f"mass {mass} m0, kappa {kappa}, T {temperature:.0f} K")
print(f"sheet density {density * 1e14:.2e} cm^-2")
print(f"well width {well:.0f} nm, gate distance {gate:.0f} nm")
print(f"band gap for mass estimate {gap / 1000:.2f} eV")
print(f"C = {C:.2f} meV nm")
print(f"kT = {kT:.2f} meV, E_F = {EF:.2f} meV, mu = {mu:.2f} meV")
print(f"k_F = {kF:.4f} 1/nm")
print(f"q_TF at T=0 = {qTF:.4f} 1/nm")
print(f"q_s at 300 K = {qs:.4f} 1/nm, 1/q_s = {1 / qs:.2f} nm")
print(f"tail coefficient C/q_s^2 = {C / qs**2:.1f} meV nm^3")
print("r (nm), U, cube limit, exponential form (meV), local exponent")
for r in (10.0, 20.0, 50.0, 100.0, 200.0):
    print(f"{r:.0f}  {C * g(r):.3e}  {C / (qs**2 * r**3):.3e}  "
          f"{C * math.exp(-qs * r) / r:.3e}  {exponent(r):.3f}")
print(f"U/exponential form at 100 nm = "
      f"{g(100.0) * 100 * math.exp(qs * 100):.3e}")
print(f"U/kT at 100 nm = {C * g(100.0) / kT:.2e}")
print(f"crossing with exponential form = {crossing:.2f} nm")
print(f"total screening charge / e = {total_charge:.6f}")
for R in (50.0, 100.0):
    print(f"screening charge beyond {R:.0f} nm = {100 * outside(R):.2f} %"
          f", 1/(q_s R) = {100 / (qs * R):.2f} %")
print(f"two gates: decay length = {1 / decay:.2f} nm")
for r, value in warm.items():
    print(f"300 K Lindhard/Thomas-Fermi at {r:.0f} nm = {value:.4f}")
print(f"T=0 leading-order Friedel amplitude equals cube tail at {friedel_cross:.1f} nm")
print("separate factors on the far tail:")
print(f"one gate = {gate_factor:.3f}")
print(f"finite well width = {width_factor:.3f}")
print(f"unscreened exchange, zero width, electrostatic part of U = {exchange_factor:.3f}")
print(f"nonlinear response, first order = {nonlinear_factor:.3f}")
print(f"nonparabolic mass, taken at mu = {mass_factor:.3f}")
print(f"second subband, hard walls, fixed mu = {subband_factor:.3f}")
print("all tests passed")
```

Output:

```
mass 0.067 m0, kappa 12.9, T 300 K
sheet density 1.00e+12 cm^-2
well width 10 nm, gate distance 30 nm
band gap for mass estimate 1.42 eV
C = 111.63 meV nm
kT = 25.85 meV, E_F = 35.73 meV, mu = 28.26 meV
k_F = 0.2507 1/nm
q_TF at T=0 = 0.1963 1/nm
q_s at 300 K = 0.1470 1/nm, 1/q_s = 6.80 nm
tail coefficient C/q_s^2 = 5164.6 meV nm^3
r (nm), U, cube limit, exponential form (meV), local exponent
10  1.885e+00  5.165e+00  2.566e+00  2.064
20  3.992e-01  6.456e-01  2.950e-01  2.414
50  3.629e-02  4.132e-02  1.433e-03  2.788
100  4.970e-03  5.165e-03  4.602e-07  2.929
200  6.390e-04  6.456e-04  9.487e-14  2.980
U/exponential form at 100 nm = 1.080e+04
U/kT at 100 nm = 1.92e-04
crossing with exponential form = 15.73 nm
total screening charge / e = 1.000000
screening charge beyond 50 nm = 12.99 %, 1/(q_s R) = 13.60 %
screening charge beyond 100 nm = 6.71 %, 1/(q_s R) = 6.80 %
two gates: decay length = 11.50 nm
300 K Lindhard/Thomas-Fermi at 50 nm = 0.9958
300 K Lindhard/Thomas-Fermi at 100 nm = 0.9986
T=0 leading-order Friedel amplitude equals cube tail at 64.3 nm
separate factors on the far tail:
one gate = 0.403
finite well width = 0.915
unscreened exchange, zero width, electrostatic part of U = 0.578
nonlinear response, first order = 0.936
nonparabolic mass, taken at mu = 0.903
second subband, hard walls, fixed mu = 0.988
all tests passed
```
